# Tunnelling Through a Gate Oxide of Nonuniform Thickness

## Problem

An electron wave that tunnels through a gate oxide has an amplitude that decays as $e^{-\kappa t}$ with the local thickness $t$, where $\kappa=0.64$ per angstrom ($6.40\ \mathrm{nm^{-1}}$). Over the gate area $t$ is Gaussian, with standard deviation $\sigma=1.5$ angstrom ($0.150$ nm) and mean $t_0=1.50$ nm.

(a) Show that the nonuniformity raises the area-averaged transmission by a factor of about 6.3 over that of a uniform film of the same mean thickness. State the assumptions.

(b) Find the distribution of thickness weighted by the current, and the thickness of the uniform film that has the same average transmission. When does the result of (a) fail?

(c) How does the factor change when 1.00 V drops across the oxide? Take an oxide electron mass of 0.50 free-electron masses. How much of the current flows where the field exceeds 10 MV/cm?

(d) How many independent patches must a gate contain for the relative standard deviation of its average transmission to be 10 percent?

(e) Estimate the effect of lateral spreading of the wave when the roughness has a correlation length of 1.50 nm.

(f) Extend the result to a stack of two layers, and compare the oxide with an HfO$_2$-like layer of the same $\sigma$.

## Solution

### (a) The average over thickness

Three assumptions are needed. The thickness varies so slowly along the film that each patch transmits like a uniform film of its own thickness. The gate contains many patches, so that the area average equals the average over the Gaussian. The decay constant and the prefactor do not depend on $t$.

The transmission is a probability, so it follows the square of the amplitude:

$$T(t)=C\,e^{-2\kappa t}.$$

The constant $C$ describes the matching of the wave at the two faces. To see why it does not depend on $t$, add up the passes of the wave through the barrier. The direct pass has amplitude $\tau_1\tau_2e^{-\kappa t}$, where $\tau_1,\tau_2$ belong to the faces. Each extra round trip multiplies this by $\rho e^{-2\kappa t}$, where $\rho$ is the product of the two internal reflection coefficients. The geometric series gives

$$T(t)=\frac{|\tau_1\tau_2|^2e^{-2\kappa t}}{|1-\rho e^{-2\kappa t}|^2}.$$

For a rectangular barrier between identical electrodes $|\rho|=1$. At the mean thickness $e^{-2\kappa t_0}=4.6\times10^{-9}$, so the denominator is practically one and $C=|\tau_1\tau_2|^2$.

Write $t=t_0+u$. The constant $C$ and the factor $e^{-2\kappa t_0}$ cancel in the ratio:

$$R\equiv\frac{\langle T\rangle}{T(t_0)}=\frac{1}{\sqrt{2\pi}\,\sigma}\int_{-\infty}^{\infty}e^{-u^2/(2\sigma^2)}\,e^{-2\kappa u}\,du .$$

The lower limit should be $u=-t_0$; extending it is justified in (b). To complete the square, expand

$$-\frac{(u+2\kappa\sigma^2)^2}{2\sigma^2}=-\frac{u^2}{2\sigma^2}-2\kappa u-2\kappa^2\sigma^2 .$$

The exponent in the integral is therefore this square plus $2\kappa^2\sigma^2$. The shifted Gaussian still integrates to one, which leaves

$$\boxed{R=e^{2\kappa^2\sigma^2}}$$

With $\kappa\sigma=6.40\times0.150=0.960$,

$$2\kappa^2\sigma^2=2(0.960)^2=1.8432,\qquad R=e^{1.8432}=6.32 .$$

This is the required factor of about 6.3. It does not contain $t_0$, as long as the condition found in (b) holds.

The increase comes from the curvature of the exponential. A spot thinner than the mean by $|u|$ gains more transmission than an equally probable spot thicker by $|u|$ loses. For small $\kappa\sigma$ the terms linear in $u$ average to zero and $R\simeq1+2\kappa^2\sigma^2$. Here $\kappa\sigma$ is close to one, and that expansion would be poor. The result is also sensitive to the roughness: since $\ln R=2\kappa^2\sigma^2$,

$$\frac{dR}{R}=4\kappa^2\sigma^2\,\frac{d\sigma}{\sigma}=3.69\,\frac{d\sigma}{\sigma},$$

so a one percent error in $\sigma$ makes an error of nearly four percent in $R$.

The role of $C$ can be tested by matching the wave and its flux at both faces of a rectangular barrier. With a silicon mass of 0.92 free-electron masses and an electron 0.10 eV above the band edge, the uniform film transmits $1.235\times10^{-9}$, while the bare exponential is $4.587\times10^{-9}$. The prefactor thus matters for the size of the current. The ratio $R$ computed from the matched transmissions is again 6.32.

### (b) Where the current flows

At a fixed supply of electrons the local current is proportional to $T(t)$. The share of current carried at thickness $t$ is the probability density multiplied by $T(t)$ and divided by $\langle T\rangle$. The square completed above shows that this share is

$$P_I(t)=\frac{1}{\sqrt{2\pi}\,\sigma}\exp\!\left[-\frac{(t-t_*)^2}{2\sigma^2}\right],\qquad t_*=t_0-2\kappa\sigma^2 .$$

The width is unchanged and the centre moves by $2(6.40)(0.150)^2=0.288$ nm, from 1.50 to 1.212 nm. The current thus favours spots almost two standard deviations thinner than the mean.

The equivalent uniform thickness $t_{\rm eq}$ is defined by $T(t_{\rm eq})=\langle T\rangle$:

$$-2\kappa t_{\rm eq}=-2\kappa t_0+2\kappa^2\sigma^2
\quad\Longrightarrow\quad t_{\rm eq}=t_0-\kappa\sigma^2=1.356\ \mathrm{nm}.$$

This is half the shift of $t_*$. A thickness inferred from the average current with the uniform-film formula would be $t_{\rm eq}$, and would understate the mean by 0.144 nm.

Negative thicknesses have no meaning. If the integral is cut at $t=0$, the numerator of $R$ becomes

$$e^{2\kappa^2\sigma^2}\int_0^\infty P_I(t)\,dt=e^{2\kappa^2\sigma^2}\,\Phi\!\left(\frac{t_*}{\sigma}\right),$$

where $\Phi$ is the cumulative normal distribution. The condition is therefore $t_*\gg\sigma$, which is stricter than $t_0\gg\sigma$. Here $t_*/\sigma=8.08$, and the missing tail is negligible. For a thinner or rougher film $t_*$ approaches zero. Then the result fails: the Gaussian puts much of the weight at impossible thicknesses, and the exponential law itself breaks down for the thinnest spots. The result also relies on the Gaussian shape of the thin-side tail, not only on $\sigma$. At the same standard deviation, a Gaussian cut off at about $3\sigma$ gives $R\simeq5.7$, and a uniform distribution gives $R\simeq4.2$.

### (c) Voltage across the oxide

The given $\kappa$ fixes the barrier height $\phi$ seen by the electron at zero voltage:

$$\phi=\frac{\hbar^2\kappa^2}{2m_{\rm ox}}=3.12\ \mathrm{eV}.$$

Let the voltage $V$ drop uniformly over the thickness, and let $V$ be the same for every patch. At depth $x$ the barrier has fallen to $\phi-eVx/t$. With $v=eV/\phi<1$, the semiclassical (WKB) decay exponent of the amplitude is

$$\int_0^t\kappa\sqrt{1-\frac{vx}{t}}\;dx=\kappa t\int_0^1\sqrt{1-vs}\;ds=\kappa t\,\frac{2}{3v}\left[1-(1-v)^{3/2}\right],$$

where $s=x/t$. The exponent is still proportional to $t$. The derivation in (a) therefore holds, with $\kappa$ replaced by the mean decay constant

$$\bar\kappa=\kappa\,\frac{2}{3v}\left[1-(1-v)^{3/2}\right].$$

For $V=1.00$ V, $v=1/3.121=0.320$ and $\bar\kappa=5.86\ \mathrm{nm^{-1}}$. Hence

$$R_V=e^{2\bar\kappa^2\sigma^2}=4.68 .$$

The reference is now a uniform film at the same voltage. The current itself may rise with voltage while the enhancement due to roughness falls, because a lower barrier makes the transmission less sensitive to thickness. The factor 6.3 belongs to low oxide voltage, or to a case in which 0.64 per angstrom is already the mean decay constant at the working voltage.

Temperature matters less. Since $\kappa^2\propto\phi$, lowering the barrier by the thermal energy at 300 K, 0.0259 eV, reduces the exponent of (a) by the fraction $0.0259/3.121$. The factor becomes 6.22. Near the band edge the prefactor grows with energy, so the electrons that carry the current lie about twice as high, and a Boltzmann average over energy gives about 6.1.

At this voltage the current is centred at $\bar t_*=t_0-2\bar\kappa\sigma^2=1.24$ nm. The field averaged through the local thickness is $V/t$; close to a rough face the field can differ from this average. The average is 6.67 MV/cm at the mean thickness and 8.1 MV/cm at $\bar t_*$. It exceeds 10 MV/cm where $t<t_b=1.000$ nm. The shares of area and of current in such spots are

$$\Phi\!\left(\frac{t_b-t_0}{\sigma}\right)=0.043\ \text{percent},\qquad
\Phi\!\left(\frac{t_b-\bar t_*}{\sigma}\right)=5.7\ \text{percent}.$$

With the zero-voltage $\kappa$ in place of $\bar\kappa$, the centre would be the $t_*$ of (b), where the field is 8.25 MV/cm, and the current share would be overestimated as 7.9 percent. In either case a minute part of the area carries a much larger part of the current, at the highest fields.

### (d) How many patches make an average

The second moment follows from (a) with $2\kappa$ replaced by $4\kappa$. Since $\langle e^{-\lambda u}\rangle=e^{\lambda^2\sigma^2/2}$,

$$\frac{\langle T^2\rangle}{T(t_0)^2}=e^{8\kappa^2\sigma^2},\qquad
\frac{\langle T^2\rangle-\langle T\rangle^2}{\langle T\rangle^2}=\frac{e^{8\kappa^2\sigma^2}}{e^{4\kappa^2\sigma^2}}-1=e^{4\kappa^2\sigma^2}-1=38.9 .$$

One patch thus has a standard deviation of 6.24 times the mean. For $N$ independent patches of equal area the relative variance is divided by $N$, and a relative deviation of 0.10 requires

$$N=\frac{38.9}{(0.10)^2}\simeq3900 .$$

This number depends strongly on the far tail: the weight of $\langle T^2\rangle$ is centred at $t_0-4\kappa\sigma^2$, $3.84$ standard deviations below the mean. If the distribution is cut off at about $4\sigma$ or $3\sigma$, at the same standard deviation, $N$ falls to about 2200 or 1000. Smaller gates scatter more. The median patch has thickness $t_0$ and transmits $T(t_0)$, a factor 6.3 below the mean, so the average depends on rare thin spots that a very small gate may not contain.

### (e) Lateral spreading

Part (a) treats each patch separately. A wave in the barrier also spreads sideways, which blurs the contrast between thin and thick spots. Consider a broad wavefront at normal incidence on a rough injecting face, with a flat exit plane. Let the face protrude into the oxide by $h(\mathbf r)$, so that the local thickness is $t_0-h$, and set the amplitude on the face to one. This is an idealization: a wave arriving from a real electrode has an amplitude and a phase that vary along a rough face, which can lower the factor considerably. The intensity at the exit plane is taken as the measure of transmission. This assumes an exit electrode that accepts all the lateral wave numbers that matter, as a metal does. In silicon at low voltage, an electron 0.10 eV above the band edge with a lateral mass of 0.19 free-electron masses cannot propagate with a lateral wave number above $0.71\ \mathrm{nm^{-1}}$, and the factor would be about 3 instead of the value found below.

For gentle slopes, the field is equivalent to an amplitude $e^{\kappa h}$ on the mean plane. A component of this amplitude with lateral wave number $q$ decays at the rate

$$\sqrt{\kappa^2+q^2}\simeq\kappa+\frac{q^2}{2\kappa}.$$

Relative to the uniform wave, its intensity at the exit is reduced by $e^{-q^2t_0/\kappa}$.

Let $h$ be Gaussian with correlation $\langle h(0)h(\mathbf r)\rangle=\sigma^2e^{-r^2/L^2}$. The sum $h(0)+h(\mathbf r)$ has variance $2\sigma^2(1+e^{-r^2/L^2})$, so with $a=\kappa^2\sigma^2=0.9216$

$$\langle e^{\kappa h(0)}e^{\kappa h(\mathbf r)}\rangle=\exp\!\left(a+a\,e^{-r^2/L^2}\right).$$

Multiplying the spectrum of this correlation by $e^{-q^2t_0/\kappa}$ and summing over $\mathbf q$ is the same as averaging the correlation over a two-dimensional Gaussian in $\mathbf r$. Its variance per axis is $s^2=2t_0/\kappa$, because the transform of that Gaussian is $e^{-q^2s^2/2}$. With $w=r^2/(2s^2)$,

$$R_L=e^a\int_0^\infty e^{-w}\exp\!\left(a\,e^{-bw}\right)dw,\qquad b=\frac{2s^2}{L^2}=\frac{4t_0}{\kappa L^2}.$$

Expanding the inner exponential and integrating term by term gives

$$R_L=e^a\sum_{n=0}^\infty\frac{a^n}{n!}\,\frac{1}{1+nb}.$$

For $L=1.50$ nm, $b=6.00/14.4=0.417$, and the sum is

$$1+0.651+0.232+0.058+0.011+0.002\simeq1.95 .$$

Multiplying by $e^a=2.51$ gives $R_L\simeq4.9$. As $L\to\infty$, $b\to0$ and the sum becomes $e^a$, which restores $R=e^{2a}$. The opposite limit lies outside the estimate, because the slopes are then no longer gentle. The length to compare with $L$ is $2\sqrt{t_0/\kappa}=0.97$ nm, at which $b=1$.

The smoothing rule was tested on a sinusoidal face $h=H\cos qx$ with $H=0.2121$ nm and a period of 4.70 nm, which has the same $\sigma$. The decaying-wave equation, solved with unit amplitude on the actual face, gives an enhancement of 3.39. The smoothing rule gives 3.27, and separate patches give 3.89. The factor from the rule is about 4 percent below the solution here. The rule lowers the separate-patch value by 0.62, the solution by 0.49, so the rule overstates the reduction by about a quarter. This supports the rule for one gentle profile. For random faces with the Gaussian correlation, solving the same boundary problem indicates a factor roughly 8 percent above the rule, near 5.3, so the value 4.9 is an estimate on the low side. The assumption of unit amplitude on the face matters more. For the same sinusoid, a wave at normal incidence and a metal-like exit, the enhancement is about 1.8 for injection from silicon (0.10 eV, masses 0.92 and 0.19) and about 2.3 for injection from a free-electron metal (5 eV), against 3.39 for unit amplitude.

### (f) Two layers

At low voltage, and with reflections between the layers neglected, the exponents of two layers add:

$$T\propto e^{-2\kappa_1t_1-2\kappa_2t_2}.$$

If the two thicknesses vary independently, the average of the product is the product of the averages, and

$$R=e^{2\kappa_1^2\sigma_1^2+2\kappa_2^2\sigma_2^2}.$$

If instead the upper layer fills the hollows of the lower one, so that the total thickness is fixed, then $u_2=-u_1$. The fluctuating exponent is $-2(\kappa_1-\kappa_2)u_1$, and

$$R=e^{2(\kappa_1-\kappa_2)^2\sigma_1^2}.$$

For equal decay constants this gives one, as it must.

An HfO$_2$-like layer with a barrier of 1.50 eV and a mass of 0.20 free-electron masses has $\kappa=2.81\ \mathrm{nm^{-1}}$. With the same $\sigma$ of 0.150 nm its factor is 1.43, against 6.32 for the oxide. In a stack with equal, independent thickness deviations, the oxide interlayer therefore dominates the enhancement.

### The model and a real gate oxide

The decay constant suits electrons entering SiO$_2$ from silicon, whose barrier is roughly 3 eV. A 1.5 nm oxide is of the kind that high-k stacks were introduced to replace; an interlayer kept beneath a high-k film can be thinner, which brings $t_*$ closer to zero. A deviation of 0.15 nm is a plausible size for interface roughness, but the thickness varies less than either face if the two faces follow each other closely. The HfO$_2$-like parameters, the 1.50 nm correlation length and the 10 MV/cm field mark are rough values. Real devices break the assumptions of low voltage and of separate patches. In the estimates above, taken one at a time, these lower the factor from 6.3 to about 4.7 at 1 V and to about 4.9 for lateral spreading from a face of uniform amplitude into a metal-like exit electrode; the two corrections have not been combined. The value 4.9 is not a prediction for electrons injected from a real electrode, silicon or metal, whose wave varies in amplitude and phase along a rough face; at this correlation length the reduction can be much larger. Traps and image forces are left out; a classical image potential at the same barrier height would lower the factor by roughly 10 to 20 percent. The numerical output lists the main values; the current-weighted centre, the field there and the current share above the field mark are listed for the zero-voltage $\kappa$ only.

## Values computed for the example and the checks

```
amplitude decay kappa: 6.40 1/nm = 0.64 1/angstrom
thickness deviation sigma: 0.150 nm = 1.5 angstrom
mean thickness t0: 1.50 nm
product kappa*sigma: 0.960
exponent 2 kappa^2 sigma^2: 1.8432
enhancement, formula: 6.3167
enhancement, direct average: 6.3167
enhancement, exact barrier matching: 6.3167
wrong factor if T decays as exp(-kappa t): 1.585
uniform-film exponential exp(-2 kappa t0): 4.587e-09
area-averaged exponential: 2.898e-08
exact uniform-film transmission: 1.235e-09
silicon mass in exact matching: 0.92 electron masses
electron energy in exact matching: 0.10 eV
shift of current-weighted centre: 0.288 nm
current-weighted centre: 1.212 nm
centre above zero thickness: 8.08 sigma
equivalent uniform thickness: 1.356 nm
relative variance of one patch: 38.90
relative deviation of one patch: 6.24
patches for 10 percent deviation of mean: 3890
oxide mass: 0.50 electron masses
implied barrier height: 3.121 eV
oxide voltage: 1.00 V
mean decay at this voltage: 5.856 1/nm
enhancement at this voltage: 4.680
temperature: 300 K
thermal energy kT: 0.0259 eV
enhancement with barrier lowered by kT: 6.221
lateral correlation length: 1.50 nm
lateral spreading length sqrt(t0/kappa): 0.484 nm
enhancement with lateral smoothing, estimate: 4.910
sinusoid test period: 4.70 nm
sinusoid test height amplitude: 0.2121 nm
sinusoid enhancement, boundary solution: 3.394
sinusoid enhancement, smoothing rule: 3.273
sinusoid enhancement, local patches: 3.888
field at mean thickness: 6.67 MV/cm
field at current-weighted centre: 8.25 MV/cm
rough field limit: 10.0 MV/cm
thickness at field limit: 1.000 nm
area share above field limit: 0.0429 percent
current share above limit (zero-bias kappa): 7.88 percent
HfO2-like barrier: 1.50 eV
HfO2-like mass: 0.20 electron masses
HfO2-like decay: 2.806 1/nm
HfO2-like enhancement, same sigma: 1.425
```
